# Quantum capacitance and the incomplete screening of a two-dimensional electron gas

A gate 40 nm from a grounded electron layer is raised by 10 mV. It receives 2.717 nC/cm² of charge, but the layer answers with only 2.503 nC/cm². The missing 0.214 nC/cm², or 7.9% of the gate's charge, appears on a second electrode 30 nm behind the layer. A grounded sheet of ideal metal would have let nothing through.

These numbers belong to an ideal sheet of independent electrons with rough parameters of a GaAs quantum well: effective mass \(m=0.067\) electron masses, relative permittivity 13, density \(n=5\times10^{11}\) cm⁻² and temperature 4.2 K. Corrections for a real well, sized below, reduce the leak to roughly 3%.

## Why the layer's potential must move

Let \(\phi\) be the electrostatic potential at the layer. An electron has charge \(-e\), so the bottom of its band lies at \(-e\phi\), up to a constant. The chemical potential \(\mu(n)\) is measured from that bottom. A contact holds the layer's electrochemical potential fixed:

\[
\mu(n)-e\phi=\text{constant}\quad\Rightarrow\quad \frac{d\mu}{dn}\,\delta n=e\,\delta\phi .
\]

To screen the gate, the layer must take in electrons. By the Pauli principle they need empty states, which lie at higher kinetic energy. With the total fixed by the contact, the potential energy must fall by the same amount, so \(\phi\) must rise. This rise is the voltage that drives a field towards the second electrode.

The cost follows from counting states. In a periodic box of area \(A\), each plane wave occupies an area \((2\pi)^2/A\) in wave-vector space. With two spins and one valley, filling a disc of radius \(k_F\) gives

\[
n=\frac{2\,\pi k_F^2}{(2\pi)^2}=\frac{k_F^2}{2\pi},\qquad
\mu=\frac{\hbar^2k_F^2}{2m}=\frac{\pi\hbar^2}{m}\,n .
\]

Hence \(d\mu/dn=\pi\hbar^2/m\), here 3.573 eV nm², whatever the density. Multiplying \(\delta n\) by \(e\) defines Luryi's quantum capacitance per area:

\[
e\,\delta n=C_Q\,\delta\phi,\qquad
C_Q=e^2\frac{dn}{d\mu}=\frac{e^2m}{\pi\hbar^2}.
\]

In Hartree atomic units this is \(m/\pi\). For the example it is 4.484 µF/cm².

## How much field passes

Let the displacement \(D\) be positive when it points from the gate to the second electrode. The layer lies at distance \(d_1\) from the gate and \(d_2\) from the second electrode. With one permittivity \(\varepsilon\), the geometric capacitances are \(C_1=\varepsilon/d_1\) and \(C_2=\varepsilon/d_2\). The gate voltage changes by \(\delta V\) while the second electrode's voltage is held fixed. Then

\[
\delta D_1=C_1(\delta V-\delta\phi),\qquad \delta D_2=C_2\,\delta\phi .
\]

The layer carries charge \(-en\), so Gauss's law gives \(D_2-D_1=-en\), or \(\delta D_1=\delta D_2+e\,\delta n\). Inserting the three responses,

\[
C_1(\delta V-\delta\phi)=C_2\,\delta\phi+C_Q\,\delta\phi
\quad\Rightarrow\quad
\delta\phi=\frac{C_1\,\delta V}{C_1+C_2+C_Q}.
\]

The leak is the transmitted part of the incoming displacement:

\[
\frac{\delta D_2}{\delta D_1}
=\frac{C_2\,\delta\phi}{(C_2+C_Q)\,\delta\phi}
=\frac{C_2}{C_2+C_Q}.
\]

The capacitance seen by the gate is

\[
C_{\rm gate}=\frac{\delta D_1}{\delta V}
=\frac{C_1(C_2+C_Q)}{C_1+C_2+C_Q}.
\]

Thus \(C_Q\) is in parallel with \(C_2\), and the pair is in series with \(C_1\).

In the example \(C_1=0.2878\) and \(C_2=0.3837\) µF/cm². The three capacitances add up to 5.156 µF/cm², so

\[
\delta\phi=10\ \text{mV}\times\frac{0.2878}{5.156}=0.558\ \text{mV}.
\]

Multiplication by \(C_Q\) gives the layer's 2.50 nC/cm², and by \(C_2\) the transmitted 0.214 nC/cm². The leak is \(0.3837/4.868=7.88\%\).

A separate calculation filled the counted levels of a square box of side 10 µm and solved Poisson's equation on a 1 nm grid, with the gate moved by ±50 mV. It used no capacitance formula and also gave 7.88%.

A length makes the result easier to read. Write \(C_Q=\varepsilon/\lambda\). Then

\[
\lambda=\frac{\pi\varepsilon\hbar^2}{me^2}=\frac{a^*}{4},\qquad
a^*=\frac{4\pi\varepsilon\hbar^2}{me^2},\qquad
\frac{\delta D_2}{\delta D_1}=\frac{\lambda}{d_2+\lambda}.
\]

Here the effective Bohr radius \(a^*\) is 10.27 nm and \(\lambda=2.57\) nm. The leak vanishes as \(d_2\to\infty\) or \(m\to\infty\), and tends to one as \(d_2\to0\). The distance \(d_1\) does not enter.

## Two other comparisons

One may instead compare the field at the second electrode with and without the layer, for the same gate step. Without it, \(C_1\) and \(C_2\) are in series, so \(\delta D_2^{(0)}=C_1C_2\,\delta V/(C_1+C_2)\). Therefore

\[
\frac{\delta D_2}{\delta D_2^{(0)}}
=\frac{C_1+C_2}{C_1+C_2+C_Q}=13.0\%.
\]

This exceeds 7.9% because the grounded layer also increases the charge drawn onto the gate. A quoted screening factor should say which ratio it is.

If the layer is disconnected, \(\delta n=0\), and Gauss's law gives \(\delta D_2=\delta D_1\): the leak is 100%. A contacted layer behaves in the same way if the gate voltage changes too fast for charge to arrive through the contact.

## Temperature

At temperature \(T\), with \(D_s=m/(\pi\hbar^2)\) the density of states and \(k\) Boltzmann's constant,

\[
n=D_s\int_0^\infty\frac{dE}{1+e^{(E-\mu)/kT}}
=D_skT\ln\!\left(1+e^{\mu/kT}\right).
\]

Differentiation gives \(dn/d\mu=D_s/(1+e^{-\mu/kT})\). The density relation gives \(e^{\mu/kT}=e^{n/(D_skT)}-1\), and eliminating \(\mu\) yields

\[
C_Q(T)=C_Q\left[1-e^{-n/(D_skT)}\right].
\]

The Fermi energy \(n/D_s\) is 17.9 meV, so the bracket is 1.000 at 4.2 K and 0.932 at 77 K. At 300 K it is 0.499. With density and geometry fixed, the ideal leak then rises to \(0.3837/(0.3837+2.237)=14.6\%\).

## What a real well changes

**Thickness.** Let \(N(z)\) be the fraction of the electron density between the gate side of the well and \(z\). If the density profile is rigid, \(\delta D(z)=\delta D_2+e\,\delta n\,[1-N(z)]\). To first order the subband follows the potential averaged over the density:

\[
\langle\delta\phi\rangle
=\int dz\,N'(z)\int_z^{z_b}\frac{\delta D(z')}{\varepsilon}\,dz'
=\int^{z_b}N(z')\,\frac{\delta D(z')}{\varepsilon}\,dz',
\]

where \(z_b\) is the second electrode's position and the order of integration was exchanged. Since \(\int^{z_b}N\,dz=d_2\), measured from the centre of the charge,

\[
\langle\delta\phi\rangle=\frac{\delta D_2}{C_2}+\frac{e\,\delta n\,s}{\varepsilon},
\qquad s=\int N(1-N)\,dz .
\]

Setting \(\langle\delta\phi\rangle=e\,\delta n/C_Q\) gives \(\delta D_2/C_2=e\,\delta n\,(1/C_Q-s/\varepsilon)\). Part of the required rise in potential now occurs inside the charge itself, and less is left to drive the field behind it.

For the lowest state of a hard-walled well of width \(w\), let \(u=z/w\) and \(t=\sin(2\pi u)/(2\pi)\), so that \(N=u-t\). Then

\[
\frac{s}{w}=\int_0^1\left[u(1-u)-t(1-2u)-t^2\right]du
=\frac16-\frac{1}{2\pi^2}-\frac{1}{8\pi^2}
=\frac16-\frac{5}{8\pi^2}.
\]

For \(w=8\) nm, \(s=0.83\) nm, which lowers \(d\mu/dn\) by 1.15 eV nm². A self-consistent Schrödinger–Poisson calculation, which lets the wave function deform, gives an effective reduction of 1.11 eV nm². The leak falls to 5.6%.

**Exchange.** Electrons of equal spin avoid one another, which lowers their repulsion. In a thin layer the Coulomb interaction is \(e^2/(2\varepsilon q)\) at wave vector \(q\). The occupied pairs separated by \(q\) are counted by the overlap of two Fermi discs, \(O(q)=2k_F^2[\arccos x-x\sqrt{1-x^2}]\) with \(x=q/2k_F\). The factor ½ for double counting cancels the two spins, so the exchange energy per area is

\[
E_x=-\int\frac{d^2q}{(2\pi)^2}\,\frac{e^2}{2\varepsilon q}\,\frac{O(q)}{(2\pi)^2}
=-\frac{e^2}{16\pi^3\varepsilon}\int_0^{2k_F}O\,dq
=-\frac{e^2k_F^3}{6\pi^3\varepsilon}.
\]

The last step uses \(\int_0^1[\arccos x-x\sqrt{1-x^2}]\,dx=1-\tfrac13\). With \(k_F=\sqrt{2\pi n}\), two derivatives with respect to \(n\) give

\[
\left(\frac{d\mu}{dn}\right)_x=-\frac{e^2}{4\pi\varepsilon}\sqrt{\frac{2}{\pi n}} .
\]

This is −1.25 eV nm² here. The spread of charge across the 8 nm well weakens it to −0.84 eV nm².

**Band curvature and correlation.** Above the band edge the GaAs band is flatter than a parabola, which raises the density of states. The estimate \(E(1+\alpha E)=\hbar^2(k^2+\pi^2/w^2)/2m\), with \(k\) here the in-plane wave vector, \(\alpha=(1-m/m_e)^2/E_g\), \(m_e\) the free-electron mass and a rough gap \(E_g=1.5\) eV, contributes −0.37 eV nm². The Tanatar–Ceperley fit for correlation gives about −0.03 eV nm², an order of magnitude only.

Adding these terms to first order,

\[
\frac{d\mu}{dn}\approx3.57-1.11-0.84-0.37-0.03\approx1.2\ \text{eV nm}^2 .
\]

On the same scale \(e^2/C_2=3.573\times4.484/0.3837=41.8\) eV nm², so the leak is \(1.2/(1.2+41.8)\approx3\%\). The corrections remove about two thirds of the ideal \(d\mu/dn\). Their cross terms may therefore matter, and the 3% is an estimate.

At lower density exchange gains weight. In the thin-layer formula it cancels the kinetic term at \(5\times10^{11}\times(1.250/3.573)^2\approx6\times10^{10}\) cm⁻². Moderately below that density, this approximation gives a negative \(d\mu/dn\) and, for the present \(C_2\), a negative leak: the layer overscreens. In the 8 nm well, with thickness, band curvature and correlation added as above, the sign changes at a higher density, about 1.3 to \(1.5\times10^{11}\) cm⁻² depending on the wall height.

## The model beside real GaAs devices

The mass, permittivity and density are ordinary for GaAs wells. The electrodes are close, which makes the leak large: at \(d_2=100\) nm the ideal leak would be 2.5%. The assumption that fails most clearly is that of a sheet of independent electrons; correcting it, together with the parabolic band, moves the leak from 7.9% to roughly 3%. Negative \(d\mu/dn\) has been observed in dilute GaAs layers by measuring penetrating fields. Disorder and the electrodes' influence on exchange are left out here. So is the finite height of the well walls: walls of 0.3 eV would lower the estimated leak from 2.8% to about 2.5%.

The second subband lies about 260 meV higher in the hard-wall model and is empty at 4.2 K. With both electrodes supplying equal charge, the barrier field is 0.035 MV/cm, well below the rough breakdown field of 0.4 MV/cm. Tunnelling deserves more care. A semiclassical estimate with a rough barrier height of 0.3 eV, the GaAs mass in the barrier and the hard-wall confinement energy gives \(10^{-5}\) A/cm² into the second electrode, if the Fermi energy is counted as helping electrons across. If the in-plane wave vector is conserved, it does not help, and the current is about five times smaller. The larger current would carry the transmitted 0.21 nC/cm² in about 20 µs. The estimate is exponentially sensitive to its inputs: a barrier mass of 0.092 electron masses and the lower confinement energy of a well with 0.3 eV walls together reduce the current to the order of \(10^{-9}\) A/cm² and lengthen the time to tenths of a second. Lowering the barrier to 0.24 eV, closer to the usual offset for an AlGaAs alloy with that mass, raises the current again to a few \(10^{-7}\) A/cm² and shortens the time to about a millisecond or less. A slow charge measurement should therefore check for this current rather than rely on the estimate.

## What to do about it

To shield what lies behind the layer, keep the layer well contacted and increase \(d_2\). In the ideal model, with all else fixed, going from 30 to 60 nm lowers the leak from 7.9% to 4.1%. In that model a larger effective mass also helps; in a real well the thickness and exchange terms remain and can make the leak negative.

To measure \(d\mu/dn\), choose \(d_2\) small enough to give a readable ratio \(r=\delta D_2/\delta D_1\), but large enough to limit tunnelling and to keep the relative uncertainty of \(d_2\) low. That uncertainty passes directly into the result. Solving the leak formula for \(C_Q\) gives

\[
\frac{d\mu}{dn}=\frac{e^2}{C_2}\,\frac{r}{1-r}.
\]

For a real well this is an effective value that includes the thickness term. The gate capacitance is a weaker probe in this geometry: \(C_{\rm gate}=0.2717\) µF/cm² lies only 5.6% below \(C_1\) for the ideal sheet, and about 2% below it with the corrected \(d\mu/dn\), while an error of 1 nm in \(d_1\) already shifts \(C_1\) by 2.5%. The ratio \(r\) does not require \(d_1\). The remaining values are in the numerical output.

## Calculated quantities

```
Effective mass: 0.067 electron masses
Relative permittivity: 13.0
Electron density: 5.00e+11 cm^-2
Gate distance d1: 40 nm
Second-electrode distance d2: 30 nm
Well width: 8.0 nm
Temperature of use: 4.2 K
Density of states, formula: 0.2799 eV^-1 nm^-2
Density of states, counted: 0.2799 eV^-1 nm^-2
Fermi energy: 17.86 meV
C1: 0.2878 uF/cm2
C2: 0.3837 uF/cm2
Quantum capacitance CQ: 4.484 uF/cm2
Total gate capacitance: 0.2717 uF/cm2
Effective Bohr radius a*: 10.27 nm
Quantum length a*/4: 2.567 nm
Ideal leak D2/D1, formula: 7.88 %
Ideal leak D2/D1, grid and levels: 7.88 %
D2 with layer / D2 without: 13.02 %
Leak of floating layer: 100.00 %
Gate step: 10.0 mV
Layer potential change: 0.5582 mV
Density change: 1.562e+10 cm^-2
Change of D1: 2.7170 nC/cm2
Change of D2: 0.2142 nC/cm2
Layer charge change, magnitude: 2.5028 nC/cm2
Ideal dmu/dn: 3.573 eV nm2
Thickness length s: 0.827 nm
Rigid thickness term: -1.151 eV nm2
Self-consistent thickness term: -1.114 eV nm2
Leak with thickness only: 5.56 %
Leak shift, basis 6 to 12: -2.9e-06 percentage points
Density parameter r_s: 0.777
Exchange term, thin layer: -1.250 eV nm2
Exchange term, this well: -0.838 eV nm2
Correlation term, rough: -0.033 eV nm2
Rough band gap used: 1.50 eV
Nonparabolic term: -0.371 eV nm2
Corrected dmu/dn, estimate: 1.218 eV nm2
Corrected leak, estimate: 2.83 %
CQ thermal factor at 4.2 K: 1.0000
CQ thermal factor at 77.0 K: 0.9323
CQ thermal factor at 300.0 K: 0.4989
Hard-wall subband spacing: 263.1 meV
Barrier field: 0.0348 MV/cm
Rough barrier height used: 0.30 eV
Barrier above Fermi level: 0.194 eV
Tunnelling probability: 3.0e-12
Tunnelling leakage estimate: 1.0e-05 A/cm2
```
